# Total and momentum-relaxation rates for unscreened piezoelectric scattering

## Problem

An electron moves in a parabolic, spherical band of a bulk zincblende crystal. It has effective mass \(m\), wave number \(k\), energy \(E=\hbar^2k^2/2m\) and speed \(v=\hbar k/m\). Acoustic phonons strain the crystal, the strain polarizes it, and the resulting electric potential scatters the electron.

Assume the following:

- first-order perturbation theory (the Born approximation);
- no screening by other electrons;
- isotropic sound speeds, and a coupling averaged over the direction of the phonon wave vector \(\mathbf q\);
- equipartition, \(N\simeq N+1\simeq k_BT/\hbar\omega\), for the phonon occupation \(N\);
- elastic collisions, so that \(|\mathbf k'|=k\).

Count only collisions with deflection angle \(\theta>\theta_0\). Find the total scattering rate \(\Gamma(\theta_0)\) and the momentum-relaxation rate \(\Gamma_{\rm m}(\theta_0)\). Show that the first diverges logarithmically as \(\theta_0\to0\) while the second stays finite. Evaluate both for a 6 meV electron at 50 K, with

- \(m=0.07\,m_0\) and relative permittivity 13;
- piezoelectric constant \(e_{14}=0.16\) C/m²;
- longitudinal and transverse elastic constants \(c_l=140\) GPa and \(c_t=50\) GPa.

These are rough, rounded values in the regime of very pure n-type GaAs. Formulas are in SI form; \(\varepsilon\) is the full static permittivity and \(e>0\) the elementary charge.

## First estimate by scaling

In a mode of volume \(V\), equipartition gives a strain \(S\) with \(cS^2V\sim k_BT\), where \(c\) is an elastic constant. A piezoelectric constant \(e_p\) turns this into a field \(e_pS/\varepsilon\), hence an electron potential energy \(e\,e_pS/(\varepsilon q)\). With \(K^2=e_p^2/(\varepsilon c)\),

\[
|M|^2\sim\frac{e^2e_p^2}{\varepsilon^2q^2}\,\frac{k_BT}{cV}
=\frac{e^2K^2k_BT}{\varepsilon Vq^2}.
\]

The density of final states per volume, for one spin, is \(mk/(2\pi^2\hbar^2)\). For a typical \(q\sim k\), the golden rule gives the rate scale

\[
R=\frac{2\pi}{\hbar}\,\frac{e^2K^2k_BT}{\varepsilon k^2}\,\frac{mk}{2\pi^2\hbar^2}
=\frac{e^2K^2k_BT}{\pi\varepsilon\hbar^2v}.
\]

At small angles \(q\simeq k\theta\), so the rate scale becomes \(R/\theta^2\). The fraction of final directions in \(d\theta\) is \(2\pi\theta\,d\theta/4\pi=\theta\,d\theta/2\), and a deflection removes a fraction \(1-\cos\theta\simeq\theta^2/2\) of the forward momentum. Stopping at 1 radian, where these forms lose their meaning,

\[
\Gamma\sim\int_{\theta_0}^{1}\frac{R}{\theta^2}\frac{\theta\,d\theta}{2}=\frac R2\ln\frac1{\theta_0},
\qquad
\Gamma_{\rm m}\sim\int_0^1\frac{R}{\theta^2}\,\frac{\theta^2}{2}\,\frac{\theta\,d\theta}{2}=\frac R8 .
\]

The first integral diverges at its lower end; the second does not.

## Exact solution within the model

**The potential.** Let a phonon have displacement \(\mathbf a\,u\,e^{i\mathbf q\cdot\mathbf r}\), with unit polarization \(\mathbf a\). Its strain is \(S_{jk}=\tfrac i2(q_ja_k+q_ka_j)u\). The piezoelectric polarization \(P_i=e_{ijk}S_{jk}\), with repeated indices summed, has the component \(iq\,e_bu\) along \(\hat{\mathbf q}\), where \(e_b=\hat q_ie_{ijk}\hat q_ja_k\) for branch \(b\). Sound is slow compared with light, so the field is electrostatic: \(\mathbf E=-i\mathbf q\varphi\). Without free charge, the electric displacement has no component along \(\mathbf q\):

\[
-iq\varepsilon\varphi+iq\,e_bu=0
\quad\Rightarrow\quad
\varphi=\frac{e_bu}{\varepsilon}.
\]

The potential energy \(-e\varphi\) carries no factor \(q\). A deformation potential \(D\) would instead give an energy of magnitude \(Dqu\) for a longitudinal wave.

**The phonon amplitude.** Write the quantized displacement of one mode as \(A(b\,e^{i\mathbf q\cdot\mathbf r}+b^\dagger e^{-i\mathbf q\cdot\mathbf r})\), where \(b\) and \(b^\dagger\) lower and raise \(N\). Its mean square is \(A^2(2N+1)\). An oscillator's mean energy is twice its mean kinetic energy, so with mass density \(\rho\)

\[
\rho V\omega^2A^2(2N+1)=\hbar\omega\left(N+\tfrac12\right)
\quad\Rightarrow\quad A^2=\frac{\hbar}{2\rho V\omega}.
\]

Absorption contributes \(A^2N\), emission \(A^2(N+1)\). An elastic transition can occur by either, so we add them. Equipartition replaces \(2N+1\) by \(2k_BT/\hbar\omega\). With \(\omega=v_bq\) and \(c_b=\rho v_b^2\),

\[
|M_b|^2=\frac{e^2e_b^2}{\varepsilon^2}\,\frac{\hbar}{2\rho V\omega}\,\frac{2k_BT}{\hbar\omega}
=\frac{e^2e_b^2k_BT}{\varepsilon^2c_bVq^2}.
\]

**The average coupling.** In zincblende \(e_{ijk}=e_{14}\) when the three indices are all different, and zero otherwise. For \(\hat{\mathbf q}=(\alpha,\beta,\gamma)\),

\[
e_b=2e_{14}(\beta\gamma\,a_x+\gamma\alpha\,a_y+\alpha\beta\,a_z).
\]

The longitudinal branch, \(\mathbf a=\hat{\mathbf q}\), has \(e_l=6e_{14}\alpha\beta\gamma\). Over three perpendicular polarizations the squares sum to \(4e_{14}^2(\beta^2\gamma^2+\gamma^2\alpha^2+\alpha^2\beta^2)\), the squared length of the vector projected.

Set \(\gamma=x\). Averaging over azimuth gives \(\overline{\alpha^2\beta^2}=(1-x^2)^2/8\), hence

\[
\langle\alpha^2\beta^2\rangle=\frac18\int_0^1(1-x^2)^2dx=\frac18\cdot\frac8{15}=\frac1{15},
\]
\[
\langle\alpha^2\beta^2\gamma^2\rangle=\frac18\int_0^1x^2(1-x^2)^2dx=\frac18\cdot\frac8{105}=\frac1{105}.
\]

Thus \(\langle e_l^2\rangle=36e_{14}^2/105=12e_{14}^2/35\). The sum over all branches is \(12e_{14}^2/15=28e_{14}^2/35\), leaving \(\langle e_t^2\rangle=16e_{14}^2/35\) for the two transverse branches together. Therefore

\[
|M|^2=\frac{e^2K^2k_BT}{\varepsilon Vq^2},\qquad
K^2=\frac{e_{14}^2}{\varepsilon}\left(\frac{12}{35c_l}+\frac{16}{35c_t}\right).
\]

Piezoelectric stiffening of the sound speeds has been dropped, which requires \(K^2\ll1\).

**The total rate.** Put \(\mu=\cos\theta\). On the energy shell \(q^2=2k^2(1-\mu)\), and \(\int k'^2dk'\,\delta(E'-E)=mk/\hbar^2\). Spin is conserved, so

\[
\Gamma(\theta_0)=\frac{2\pi}{\hbar}\,\frac{V}{8\pi^3}\,2\pi\,\frac{mk}{\hbar^2}
\int_{-1}^{\cos\theta_0}\frac{e^2K^2k_BT}{\varepsilon V\,2k^2(1-\mu)}\,d\mu .
\]

Collecting factors and using \(m/(\hbar k)=1/v\),

\[
\Gamma(\theta_0)=\frac{\Gamma_{\rm m}}2\int_{-1}^{\cos\theta_0}\frac{d\mu}{1-\mu},
\qquad
\Gamma_{\rm m}=\frac{e^2K^2k_BT}{2\pi\varepsilon\hbar^2v}.
\]

Here \(\Gamma_{\rm m}\) is so far just a name for the prefactor. The integral is \(\ln[2/(1-\cos\theta_0)]\), and \(1-\cos\theta_0=2\sin^2(\theta_0/2)\), so

\[
\boxed{\Gamma(\theta_0)=\Gamma_{\rm m}\ln\frac1{\sin(\theta_0/2)}}
\]

Each tenfold reduction of a small \(\theta_0\) adds \(\Gamma_{\rm m}\ln10\).

**The momentum rate.** Let a weak field tilt the distribution to \(f=f_0(E)+g(E)\cos\vartheta\), with \(\vartheta\) the angle between \(\mathbf k\) and the field. For elastic scattering with symmetric transition rates \(W\), the exclusion factors cancel, since \(f'(1-f)-f(1-f')=f'-f\). The collision term is \(\sum_{\mathbf k'}W(f'-f)\), from which \(f_0\) drops out. If \(\phi\) is the azimuth of \(\mathbf k'\) about \(\mathbf k\),

\[
\cos\vartheta'=\cos\vartheta\cos\theta+\sin\vartheta\sin\theta\cos\phi .
\]

The last term averages to zero over \(\phi\), because the averaged \(W\) depends on \(\theta\) alone. Hence

\[
\left(\frac{\partial f}{\partial t}\right)_{\rm coll}
=-g\cos\vartheta\sum_{\mathbf k'}W(1-\cos\theta).
\]

Scattering in has nearly balanced scattering out at small angles. The new weight cancels the singular denominator:

\[
\boxed{\Gamma_{\rm m}(\theta_0)=\frac{\Gamma_{\rm m}}2\int_{-1}^{\cos\theta_0}d\mu
=\Gamma_{\rm m}\cos^2\frac{\theta_0}2\ \longrightarrow\ \Gamma_{\rm m}}
\]

So \(\Gamma_{\rm m}\) is indeed the full momentum-relaxation rate.

**Numbers.** With \(e_{14}^2/\varepsilon=0.2224\) GPa,

\[
K^2=0.2224\left(\frac{0.342857}{140}+\frac{0.457143}{50}\right)=2.578\times10^{-3}.
\]

The speed is 173.6 km/s and \(k_BT=4.309\) meV. Using \(e^2/(4\pi\varepsilon_0\hbar)=2188\) km/s and \(\hbar=0.6582\) meV ps,

\[
\Gamma_{\rm m}=2K^2\,\frac{e^2}{4\pi\varepsilon\hbar v}\,\frac{k_BT}{\hbar}
=2(0.002578)\,\frac{2188}{13\times173.6}\,\frac{4.309}{0.6582}
\simeq0.0327\ \text{ps}^{-1}.
\]

The relaxation time is 30.6 ps. The corresponding single-energy mobility \(e/(m\Gamma_{\rm m})\) is \(7.7\times10^5\) cm²/Vs; a measured mobility would involve an average over energies. A direct integration over \(\mathbf k'\), with the energy delta function replaced by a Gaussian of standard deviation \(0.002E\), gives \(1.00000\,\Gamma_{\rm m}\).

## Comparison of estimate and solution

Since \(R=2\Gamma_{\rm m}\), the estimates read \(\Gamma\sim\Gamma_{\rm m}\ln(1/\theta_0)\) and \(\Gamma_{\rm m}/4\).

| Cutoff | Estimated total / \(\Gamma_{\rm m}\) | Solved total / \(\Gamma_{\rm m}\) | Solved momentum rate / \(\Gamma_{\rm m}\) |
|---|---:|---:|---:|
| 10° | 1.75 | 2.44 | 0.9924 |
| 1° | 4.05 | 4.74 | 0.9999 |
| 0.1° | 6.35 | 7.04 | 1.0000 |
| 0.01° | 8.65 | 9.35 | 1.0000 |

The estimate has the correct logarithmic coefficient, because the logarithm comes from small angles, where its approximations hold. It misses a constant that tends to \(\ln2\), since \(\sin(\theta_0/2)\simeq\theta_0/2\). Relative to the solved total, the error falls from 28% at 10° to 7% at 0.01°.

The momentum estimate is four times too small for a different reason. Deflections beyond 1 radian supply \(\cos^2(0.5)=77\%\) of the solved momentum rate, and the estimate discarded them. Scaling settles which integral converges, but the value of the convergent one is set by large angles.

## What removes the divergence, and what does not

**Phonon energy does not.** Restore \(\hbar\omega\) in energy conservation and the full Planck occupation. At fixed \(q\), let \(\nu\) be the cosine between \(\mathbf q\) and \(\mathbf k\). Conservation requires \(\nu=v_b/v-q/2k\) for absorption and \(\nu=v_b/v+q/2k\) for emission. Both are possible as \(q\to0\) if \(v>v_b\), as here. Integrating the energy delta function over \(\nu\) gives \(m/(\hbar^2kq)\); with the volume element \(2\pi q^2dq\,d\nu\), the rate contains \(q|M|^2dq\). Since \(\hbar\omega N\) and \(\hbar\omega(N+1)\) both tend to \(k_BT\), \(|M|^2\propto q^{-2}\) and \(dq/q\) remains. Lowering the cutoff from \(10^{-4}k\) to \(10^{-5}k\) adds \(2.30259\,\Gamma_{\rm m}\), equal to \(\Gamma_{\rm m}\ln10\) to the digits shown. The rate of forward-momentum loss becomes \(0.999\,\Gamma_{\rm m}\).

**Crystal anisotropy does not.** As \(\theta\to0\), \(\mathbf q\) becomes perpendicular to \(\mathbf k\), so the logarithm's coefficient is the coupling averaged around the circle normal to \(\mathbf k\). The summed coupling vanishes only where two of \(\alpha,\beta,\gamma\) vanish, that is, along the cube axes. A circle meets these at isolated points, so its average is positive. With the sound speeds still taken as isotropic, over a grid of directions of \(\mathbf k\) the coefficient ranges from 0.86 to \(1.36\,\Gamma_{\rm m}\), and the forward-momentum loss rate from 0.97 to \(1.02\,\Gamma_{\rm m}\).

**Screening does.** In a nondegenerate gas of density \(n\), a weak static potential \(\varphi\) induces the charge density \(-ne^2\varphi/k_BT\). Poisson's equation then gives

\[
\varepsilon q^2\varphi=\varepsilon q^2\varphi_{\rm bare}-\frac{ne^2}{k_BT}\varphi
\quad\Rightarrow\quad
\varphi=\frac{q^2}{q^2+q_D^2}\varphi_{\rm bare},\qquad q_D^2=\frac{ne^2}{\varepsilon k_BT}.
\]

From \(q^2=2k^2(1-\mu)\), the unscreened measure \(\tfrac12d\mu/(1-\mu)\) equals \(dq/q\) in magnitude. Put \(x=q^2\), \(X=4k^2\) and \(a=q_D^2\). The screened total is

\[
\frac{\Gamma^{\rm s}}{\Gamma_{\rm m}}=\frac12\int_0^X\frac{x\,dx}{(x+a)^2}
=\frac12\left[\ln\left(1+\frac Xa\right)-\frac X{X+a}\right],
\]

using \(x/(x+a)^2=1/(x+a)-a/(x+a)^2\). The momentum weight is \(1-\mu=2x/X\), and \(x^2/(x+a)^2=1-2a/(x+a)+a^2/(x+a)^2\), so

\[
\frac{\Gamma_{\rm m}^{\rm s}}{\Gamma_{\rm m}}=\frac1X\int_0^X\frac{x^2dx}{(x+a)^2}
=1-\frac{2a}X\ln\left(1+\frac Xa\right)+\frac a{X+a}.
\]

At \(n=10^{13}\) cm⁻³ the Debye length \(1/q_D\) is 556 nm, and \(q=q_D\) corresponds to a deflection of 0.98°. The total is now finite, \(4.26\,\Gamma_{\rm m}\), while the momentum rate falls by only 0.13%. The Debye form overstates screening near \(q\sim2k\); the wave-number-dependent response of the gas leaves the total at \(4.26\,\Gamma_{\rm m}\) and gives a fall of 0.12%.

This finite total is itself approximate. It implies a mean path between collisions of \(173.6/(4.26\times0.0327)\simeq1250\) nm, not much longer than the Debye length, so the smallest-angle collisions are not well separated. The momentum rate hardly depends on them.

## The real material

The example describes one contribution to scattering in pure GaAs, not its measured mobility. Even that contribution is sensitive to the isotropic approximation: with cubic elastic constants \(c_{11}=118.8\), \(c_{12}=53.8\), \(c_{44}=59.4\) GPa and the true sound speeds and polarizations, the direction-averaged \(K^2\) is \(2.28\times10^{-3}\) and \(\Gamma_{\rm m}\) is 0.029 ps⁻¹, about 12% lower. Under the same conditions, with a rough deformation potential of 7 eV, acoustic deformation scattering adds a momentum rate of 0.0113 ps⁻¹. Ionized donors at \(10^{13}\) cm⁻³ add 0.0079 ps⁻¹ in the Born approximation, a rough value here because \(k\) times the donor Bohr radius (9.8 nm) is only about 1; partial-wave phase shifts for the same screened potential give 0.0069 ps⁻¹, 13% lower. Adding 0.0113 and 0.0079 ps⁻¹ to \(\Gamma_{\rm m}\) lowers the single-energy mobility from \(7.7\times10^5\) to about \(4.8\times10^5\) cm²/Vs. Absorption of 36 meV optical phonons has a total rate of 0.0018 ps⁻¹, about 6% of \(\Gamma_{\rm m}\). Degeneracy is negligible, with \(n\) about \(3\times10^{-4}\) of the effective band density, and nonparabolicity raises the effective mass by only about 0.7%.

The leading role of piezoelectric scattering in this example depends on the deformation potential, on the electron energy and on purity. The deformation rate grows as \(D^2\) and passes \(\Gamma_{\rm m}\) at \(D\simeq12\) eV, within the range of values quoted for GaAs; at \(D=7\) eV the two rates cross at an electron energy near 17 meV. In the Born approximation, the ionized-impurity momentum rate is proportional to the impurity density times the same bracket as in \(\Gamma^{\rm s}\). Raising both electron and donor densities tenfold, at fixed energy and temperature, therefore brings it to about 0.06 ps⁻¹ (0.05 ps⁻¹ from phase shifts), above the piezoelectric rate. At room temperature, polar optical phonons dominate in pure GaAs, and the present example no longer represents its transport. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
INPUTS (rough values, regime of very pure n-type GaAs)
effective mass                   0.07 m0
static, optical rel. permittivity 13, 11
piezoelectric constant e14       0.16 C/m2
elastic constants c_l, c_t       140, 50 GPa
mass density                     5.3 g/cm3
temperature                      50 K
electron energy                  6.0 meV
electron and donor density       1.0e+13 cm^-3
acoustic deformation potential   7.0 eV
optical phonon energy            36 meV
band gap                         1.5 eV
RESULTS
thermal energy kT                4.309 meV
electron wave number k           0.1050 nm^-1
electron speed                   173.6 km/s
sound speeds v_l, v_t            5.14, 3.07 km/s
average e_l^2/e14^2              0.342857
average e_t^2/e14^2              0.457143
coupling K^2                     2.578e-03
momentum rate Gm                 0.03271 ps^-1
3D golden-rule momentum rate/Gm  1.00000
momentum relaxation time         30.57 ps
single-energy mobility           7.681e+05 cm2/Vs
cutoff 10.00 deg: total/Gm 2.4401, total 0.0798 ps^-1, momentum/Gm 0.99240388
cutoff  1.00 deg: total/Gm 4.7414, total 0.1551 ps^-1, momentum/Gm 0.99992385
cutoff  0.10 deg: total/Gm 7.0440, total 0.2304 ps^-1, momentum/Gm 0.99999924
cutoff  0.01 deg: total/Gm 9.3465, total 0.3057 ps^-1, momentum/Gm 0.99999999
ln 10                            2.30259
inelastic total per decade of q/Gm 2.30259
NEGLECTED EFFECTS
Debye length                     556.4 nm
deflection at q = 1/Debye length 0.981 deg
screened total/Gm                4.2608
screened momentum/Gm             0.998678
largest phonon energy 2 hbar k v_l 0.710 meV
inelastic Planck momentum/Gm     0.99892
anisotropic log coefficient/Gm   0.863 to 1.356
anisotropic momentum rate/Gm     0.972 to 1.022
density/effective band density   3.16e-04
nonparabolicity 2 alpha E        0.0069
level width hbar*screened total  0.0917 meV
deformation momentum rate        0.01127 ps^-1
ionized-impurity momentum rate   0.00792 ps^-1
optical absorption total rate    0.001803 ps^-1
```
